# Why a kicked crystal's current decays without dissipation: verification in Python

```python
"""Current decay after a sudden kick of a filled band in a perfect crystal with fixed
nuclei is dephasing, not dissipation.

Result under test: after the kick the energy stays constant (work kick**2 per
electron) while the k sum decays. For independent electrons every k point keeps
oscillating without damping. For the
potential used here, a mesh of N points departs from the continuum near
t = N*a / max|d omega_2/dk|.
Rydberg units: hbar = 1, m = 1/2, H = (p + k + kick)^2 + v(x), velocity = 2(p + k + kick).
a: lattice constant; omega_n: transition energy from band 1 to band n;
g: strength of the model adiabatic local energy (g/2) * integral of n(x)^2.
"""
import numpy as np
from scipy.constants import hbar, physical_constants

a, v_amp, kick, N, g_int = 6.0, 0.3, 0.002, 40, 0.5
recip = 2 * np.pi / a
G = recip * np.arange(-4, 5)
n_grid = 20
x = a * np.arange(n_grid) / n_grid
v_ext = -v_amp * np.cos(recip * x)
waves = np.exp(1j * np.outer(x, G))
fs = hbar / physical_constants['Rydberg constant times hc in J'][0] * 1e15


def mesh(n):
    return recip * ((np.arange(n) + 0.5) / n - 0.5)


def bands(ks, v=v_ext):
    """Energies E[k, n], states U[k, G, n], kinetic momenta K[k, G]."""
    K = ks[:, None] + G[None, :]
    vmat = waves.conj().T @ (v[:, None] * waves) / n_grid
    H = np.broadcast_to(vmat, (len(ks), len(G), len(G))).copy()
    i = np.arange(len(G))
    H[:, i, i] += K**2
    E, U = np.linalg.eigh(H)
    return E, U, K


def density(C, P):
    return 2 / (a * C.shape[1]) * np.sum(np.abs(P @ C)**2, axis=1)


def ground(ks, g):
    """Self-consistent filled band as plane-wave columns C[G, k]."""
    n = np.full(n_grid, 2 / a)
    for _ in range(500):
        C = bands(ks, v_ext + g * n)[1][:, :, 0].T
        new = density(C, waves)
        change = np.max(np.abs(new - n))
        n = 0.5 * n + 0.5 * new
        if change < 1e-13:
            break
    assert change < 1e-11
    return C


def energy(C, K, P, g):
    """Total energy per electron (two electrons per cell)."""
    n = density(C, P)
    kin = np.sum(K**2 * np.abs(C)**2) / C.shape[1]
    return kin + 0.5 * a * np.mean(v_ext * n + 0.5 * g * n**2)


def propagate(C, K, P, g, t_end, dt=0.05, every=10):
    """Fourth-order Runge-Kutta solution of the Kohn-Sham equations."""
    Pinv = P.conj().T / n_grid
    K2 = K**2

    def rate(c):
        psi = P @ c
        v = v_ext
        if g:
            v = v_ext + g * 2 / (a * c.shape[1]) * np.sum(np.abs(psi)**2, axis=1)
        return -1j * (K2 * c + Pinv @ (v[:, None] * psi))

    ts, vel, en = [], [], []
    steps = int(round(t_end / dt))
    for s in range(steps + 1):
        if s % every == 0:
            ts.append(s * dt)
            vel.append(2 * np.sum(K * np.abs(C)**2, axis=0))
            en.append(energy(C, K, P, g))
        if s == steps:
            break
        r1 = rate(C)
        r2 = rate(C + 0.5 * dt * r1)
        r3 = rate(C + 0.5 * dt * r2)
        r4 = rate(C + dt * r3)
        C = C + dt / 6 * (r1 + 2 * r2 + 2 * r3 + r4)
    return np.array(ts), np.array(vel), np.array(en), C


def lines(n, kap):
    """Transition energies and velocity amplitudes from the band formula."""
    E, U, K = bands(mesh(n) + kap)
    p = np.einsum('kgn,kg,kg->kn', U.conj(), K, U[:, :, 0])[:, 1:]
    w = E[:, 1:] - E[:, :1]
    return w, 8 * kap * np.abs(p)**2 / w / n


def band_current(n, kap, t):
    w, F = lines(n, kap)
    return np.cos(np.outer(t, w.ravel())) @ F.ravel()


def rms(y):
    return np.sqrt(np.mean(np.asarray(y)**2))


# Independent electrons: direct propagation against the band formula
ks = mesh(N)
K0 = (ks[:, None] + G).T
C0 = ground(ks, 0.0)
t, vk, en, _ = propagate(C0, K0 + kick, waves, 0.0, 300.0)
u = vk.mean(axis=1)
u0 = 2 * kick
work = en[0] - energy(C0, K0, waves, 0.0)
drift = np.max(np.abs(en - en[0]))
assert abs(work / kick**2 - 1) < 1e-6
assert drift < 1e-3 * kick**2
assert abs(u[0] / u0 - 1) < 1e-6
formula_error = np.max(np.abs(u - band_current(N, kick, t))) / u0
assert formula_error < 0.01
w_fine, F_fine = lines(800, kick)
assert abs(F_fine.sum() / u0 - 1) < 1e-4
share = F_fine[:, 0].sum() / F_fine.sum()

# Excitation energy held in the populations; constant current beyond first order


def populations(kap, n=800):
    U0 = bands(mesh(n))[1]
    E, U, K = bands(mesh(n) + kap)
    pop = np.abs(np.einsum('kgn,kg->kn', U.conj(), U0[:, :, 0]))**2
    v_n = 2 * np.einsum('kg,kgn->kn', K, np.abs(U)**2)
    return np.sum(pop * (E - E[:, :1])) / n, np.sum(pop * v_n) / n


excitation, dc = populations(kick)
assert abs(excitation / kick**2 - 1) < 1e-3
dc_ratio = populations(0.01)[1] / populations(0.005)[1]
assert 7.5 < dc_ratio < 8.5

# Each k point keeps oscillating
_, U, K = bands(ks + kick)
osc = vk - 2 * np.sum(K * np.abs(U[:, :, 0])**2, axis=1)
early, late = rms(osc[t <= 100]), rms(osc[t >= 200])
assert abs(late / early - 1) < 0.1

# Gap-edge law for the converged current
edge, h = np.pi / a, 1e-3
E, U, K = bands(np.array([edge - h, edge, edge + h]))
w2 = E[:, 1] - E[:, 0]
gap, curv = w2[1], (w2[0] - 2 * w2[1] + w2[2]) / h**2
p_edge = abs(np.sum(U[1, :, 1].conj() * K[1] * U[1, :, 0]))
coef = a / (2 * np.pi) * 8 * kick * p_edge**2 / gap * np.sqrt(2 * np.pi / curv)
tl = np.arange(400.0, 600.0, 1.0)
law = coef / np.sqrt(tl) * np.cos(gap * tl + np.pi / 4)
law_error = np.max(np.abs(band_current(800, kick, tl) - law) * np.sqrt(tl)) / coef
assert law_error < 0.05

# Recurrence on the finite mesh
E = bands(mesh(800))[0]
speed = np.max(np.abs(np.gradient(E[:, 1] - E[:, 0], recip / 800)))
t_rec = N * a / speed
u_ref = band_current(800, kick, t)
dev = np.abs(u - u_ref) / u0
before = np.max(dev[t < 0.8 * t_rec])
window = (t > t_rec) & (t < 1.5 * t_rec)
after = np.max(dev[window])
assert before < 0.02 and after > 0.1

# Onset scales with the mesh; a weak kick keeps the phase N*a*kick small
weak = kick / 20
tt = np.arange(0.0, 400.0, 0.5)
ref = band_current(800, weak, tt)
onset = {}
for n in (N, 2 * N):
    d = np.abs(band_current(n, weak, tt) - ref) / (2 * weak)
    assert np.any(d > 0.05)
    onset[n] = tt[np.argmax(d > 0.05)]
    assert 0.8 < onset[n] / (n * a / speed) < 1.25
assert 1.8 < onset[2 * N] / onset[N] < 2.25

# A kick with N*a*kick = pi/2 suppresses the first recurrence
kick_flux = np.pi / (2 * N * a)
tf, vf, _, _ = propagate(C0, K0 + kick_flux, waves, 0.0, 180.0)
dev_f = np.abs(vf.mean(axis=1) - band_current(800, kick_flux, tf)) / (2 * kick_flux)
after_flux = np.max(dev_f[(tf > t_rec) & (tf < 1.5 * t_rec)])
assert after_flux < 0.25 * after

# Long-time rms floor
rng = np.random.default_rng(1)
t_long = rng.uniform(1e4, 1e6, 4000)
floor = {}
for n in (N, 4 * N):
    floor[n] = rms(band_current(n, kick, t_long))
    predicted = np.sqrt(0.5 * np.sum(lines(n, kick)[1]**2))
    assert abs(floor[n] / predicted - 1) < 0.05
assert abs(floor[N] / floor[4 * N] - 2) < 0.2

# Self-consistent electrons: conservation, decay and echo
Cg = ground(ks, g_int)
tg, vg, eg, C_end = propagate(Cg, K0 + kick, waves, g_int, 100.0)
ug = vg.mean(axis=1)
work_g = eg[0] - energy(Cg, K0, waves, g_int)
drift_g = np.max(np.abs(eg - eg[0]))
assert abs(work_g / kick**2 - 1) < 1e-4
assert drift_g < 1e-3 * kick**2
tail = rms(u[(t >= 80) & (t <= 100)]) / u0
tail_g = rms(ug[tg >= 80]) / u0
assert tail < 0.4 and tail_g < 0.4
_, vr, _, _ = propagate(C_end.conj(), -(K0 + kick), waves.conj(), g_int, 100.0)
echo = vr[-1].mean() / u0
assert abs(echo + 1) < 1e-3

print(f"lattice constant a = {a:.1f} bohr; potential amplitude = {v_amp:.1f} Ry")
print(f"kick = {kick:.3f} 1/bohr; k points N = {N}; ring length N*a = {N*a:.0f} bohr")
print(f"time unit hbar/Ry = {fs:.6f} fs; velocity unit = bohr Ry/hbar")
print(f"minimum gap = {gap:.4f} Ry; gap curvature = {curv:.3f} Ry bohr^2")
print(f"momentum matrix element at gap edge = {p_edge:.4f} 1/bohr")
print(f"share of band 1 to 2 transitions in u(0) = {share:.4f}")
print(f"initial velocity u(0) = {u[0]:.6f} bohr Ry/hbar")
print(f"work of kick per electron = {work:.6e} Ry; kick^2 = {kick**2:.6e} Ry")
print(f"excitation energy from populations = {excitation:.6e} Ry")
print(f"largest energy drift up to t=300 = {drift:.1e} Ry")
print(f"largest error of band formula / u(0) = {formula_error:.5f}")
print(f"k-resolved rms oscillation, t=0-100: {early:.6f} bohr Ry/hbar")
print(f"k-resolved rms oscillation, t=200-300: {late:.6f} bohr Ry/hbar")
print(f"rms of summed current / u(0), t=80-100: {tail:.4f}")
print(f"gap-edge law: envelope*sqrt(t)/u(0) = {coef/u0:.4f} (hbar/Ry)^(1/2)")
print(f"gap-edge law: largest error / envelope, t=400-600: {law_error:.4f}")
print(f"constant residual current / u(0) = {dc/u0:.3e}")
print(f"residual current ratio, kick 0.010 to 0.005 = {dc_ratio:.3f}")
print(f"largest electron-hole speed = {speed:.4f} bohr Ry/hbar")
print(f"recurrence time t_rec = {t_rec:.2f} hbar/Ry = {t_rec*fs:.3f} fs")
print(f"mesh deviation / u(0) before 0.8 t_rec: {before:.4f}")
print(f"mesh deviation / u(0), t_rec to 1.5 t_rec: {after:.4f}")
print("t (hbar/Ry), u/u(0) for N=40, u/u(0) converged:")
for tv in (0, 10, 20, 50, 100, 130, 150, 170, 200, 250, 300):
    i = int(np.argmin(np.abs(t - tv)))
    print(f"  {t[i]:5.0f}  {u[i]/u0:8.4f}  {u_ref[i]/u0:8.4f}")
for n in onset:
    print(f"onset of 5% deviation, weak kick {weak:.4f} 1/bohr, N={n}: {onset[n]:.1f} hbar/Ry")
print(f"kick for N*a*kick = pi/2: {kick_flux:.6f} 1/bohr")
print(f"mesh deviation / u(0) with that kick, same window: {after_flux:.4f}")
for n in floor:
    print(f"long-time rms current / u(0), N={n}: {floor[n]/u0:.4f}")
print(f"self-consistent run: g = {g_int:.1f} Ry bohr; work = {work_g:.6e} Ry")
print(f"self-consistent energy drift up to t=100 = {drift_g:.1e} Ry")
print(f"self-consistent rms current / u(0), t=80-100: {tail_g:.4f}")
print(f"echo: start {vr[0].mean()/u0:.4f}, end {echo:.6f} (current / u(0))")
print("all assertions hold")
```

Output:

```
lattice constant a = 6.0 bohr; potential amplitude = 0.3 Ry
kick = 0.002 1/bohr; k points N = 40; ring length N*a = 240 bohr
time unit hbar/Ry = 0.048378 fs; velocity unit = bohr Ry/hbar
minimum gap = 0.2986 Ry; gap curvature = 14.950 Ry bohr^2
momentum matrix element at gap edge = 0.5284 1/bohr
share of band 1 to 2 transitions in u(0) = 0.9807
initial velocity u(0) = 0.004000 bohr Ry/hbar
work of kick per electron = 4.000000e-06 Ry; kick^2 = 4.000000e-06 Ry
excitation energy from populations = 4.000000e-06 Ry
largest energy drift up to t=300 = 4.2e-12 Ry
largest error of band formula / u(0) = 0.00124
k-resolved rms oscillation, t=0-100: 0.004220 bohr Ry/hbar
k-resolved rms oscillation, t=200-300: 0.004216 bohr Ry/hbar
rms of summed current / u(0), t=80-100: 0.1733
gap-edge law: envelope*sqrt(t)/u(0) = 2.3158 (hbar/Ry)^(1/2)
gap-edge law: largest error / envelope, t=400-600: 0.0178
constant residual current / u(0) = 2.698e-05
residual current ratio, kick 0.010 to 0.005 = 7.994
largest electron-hole speed = 2.0129 bohr Ry/hbar
recurrence time t_rec = 119.23 hbar/Ry = 5.768 fs
mesh deviation / u(0) before 0.8 t_rec: 0.0014
mesh deviation / u(0), t_rec to 1.5 t_rec: 0.2096
t (hbar/Ry), u/u(0) for N=40, u/u(0) converged:
      0    1.0000    1.0000
     10   -0.6120   -0.6120
     20    0.4696    0.4696
     50   -0.3226   -0.3227
    100    0.1588    0.1611
    130   -0.1315   -0.0610
    150   -0.0451    0.0012
    170   -0.0743    0.0528
    200   -0.3218   -0.1137
    250    0.2370    0.1470
    300   -0.0838   -0.0972
onset of 5% deviation, weak kick 0.0001 1/bohr, N=40: 119.5 hbar/Ry
onset of 5% deviation, weak kick 0.0001 1/bohr, N=80: 241.5 hbar/Ry
kick for N*a*kick = pi/2: 0.006545 1/bohr
mesh deviation / u(0) with that kick, same window: 0.0063
long-time rms current / u(0), N=40: 0.1681
long-time rms current / u(0), N=160: 0.0840
self-consistent run: g = 0.5 Ry bohr; work = 4.000000e-06 Ry
self-consistent energy drift up to t=100 = 2.5e-11 Ry
self-consistent rms current / u(0), t=80-100: 0.1257
echo: start 0.1559, end -0.999999 (current / u(0))
all assertions hold
```
